**Peak temperature and energy in first-order thermal desorption**

The program tests the peak condition $E/(k_BT_p^2)=(\nu/\beta)\exp(-E/k_BT_p)$, where $E$ is the desorption energy, $\nu$ the attempt frequency, $\beta$ the heating rate and $T_p$ the peak temperature. It integrates the coverage equation numerically and asserts that the peaks agree with the formula for four sets of parameters. For the main case it also asserts that the signal has a single maximum, that the peak stays put when the initial coverage falls from 1 to 0.1, and that the curvature, remaining coverage and sensitivities follow their formulas. For $E=2.5$ eV, $\nu=10^{15}$ s$^{-1}$ and $\beta=2$ K/s, the peak lies at 786.12 K and returns the input energy. Assuming $\nu=10^{13}$ s$^{-1}$ instead gives 2.197 eV, while five heating rates recover both $E$ and $\nu$. Further assertions cover the pump delay, a prefactor proportional to temperature, and the dimer occupation formula, which is compared with an explicit sum over dimer states. The output also sizes the errors from pairing, pumping, thermometer offset, readsorption and tunnelling; a pump time of 0.25 s lowers the five-rate energy to 2.416 eV but changes the single-peak energy by less than 2 meV.

## Numerical verification

```python
# RESULT UNDER TEST: first-order desorption, d(cov)/dt = -nu*cov*exp(-E/(kB*T)),
# heated at constant rate beta = dT/dt, has its rate maximum at Tp, where
#     E/(kB*Tp^2) = (nu/beta)*exp(-E/(kB*Tp)),
# whatever the initial coverage. Hence E = kB*Tp*W(nu*Tp/beta), W = Lambert function.
# E: desorption energy (eV), nu: attempt frequency (1/s), beta: heating rate (K/s),
# cov: coverage relative to the full monohydride layer, x = E/(kB*Tp).
# Peaks are read from numerically integrated signals and compared with the formulas.
import math
import numpy as np
from scipy import constants as const
from scipy.special import lambertw, expn

kB = const.k / const.e          # eV/K
STEP = 0.1                      # temperature step of the integration, K


def energy_from_peak(Tp, nu, beta):
    return kB * Tp * lambertw(nu * Tp / beta).real


def peak_from_energy(E, nu, beta):
    x = 2 * lambertw(0.5 * math.sqrt(nu * E / (kB * beta))).real
    return E / (kB * x)


def paired_coverage(cov, T, pair_energy):
    """Fraction of dimers holding two H atoms, in equilibrium at coverage cov."""
    K = math.exp(pair_energy / (kB * T))
    mix = cov * (1 - cov)
    half_single = 2 * mix / (1 + math.sqrt(1 + 4 * (K - 1) * mix))
    return cov - half_single


def desorb(E, nu, beta, cov0=1.0, pair_energy=None, T_start=300.0,
           power=0, T_ref=1.0):
    """Integrate ln(coverage) over temperature by Runge-Kutta; return T, signal, cov.
    pair_energy=None is first order; otherwise only paired atoms desorb."""
    def slope(T, y):
        k = nu * (T / T_ref) ** power * math.exp(-E / (kB * T)) / beta
        if pair_energy is None:
            return -k
        cov = math.exp(y)
        return -k * paired_coverage(cov, T, pair_energy) / cov

    y, n, top = math.log(cov0), 0, 0.0
    temps, signal, covs = [], [], []
    while True:
        T = T_start + n * STEP
        assert T < 2000, "desorption did not finish"
        s1 = slope(T, y)
        rate = -beta * s1 * math.exp(y)
        temps.append(T)
        signal.append(rate)
        covs.append(math.exp(y))
        top = max(top, rate)
        if rate < 0.01 * top:
            break
        s2 = slope(T + STEP / 2, y + STEP * s1 / 2)
        s3 = slope(T + STEP / 2, y + STEP * s2 / 2)
        s4 = slope(T + STEP, y + STEP * s3)
        y += STEP * (s1 + 2 * s2 + 2 * s3 + s4) / 6
        n += 1
    return np.array(temps), np.array(signal), np.array(covs)


def find_peak(temps, signal):
    """Maximum of the signal from a parabola through its three highest log values."""
    i = int(np.argmax(signal))
    assert 0 < i < len(signal) - 1
    a, b, c = np.log(signal[i - 1:i + 2])
    return temps[i] + 0.5 * STEP * (a - c) / (a - 2 * b + c)


def pumped(signal, beta, tau):
    """Pressure signal p with tau*dp/dt = rate - p, rate linear within each step."""
    a = STEP / (beta * tau)
    decay = math.exp(-a)
    p = np.zeros_like(signal)
    for i in range(len(signal) - 1):
        rise = signal[i + 1] - signal[i]
        p[i + 1] = (p[i] * decay + signal[i] * (1 - decay)
                    + rise * (1 - (1 - decay) / a))
    return p


def ramp_analysis(rates, peaks):
    """E and nu from the line ln(Tp^2/beta) against 1/Tp."""
    rates, peaks = np.array(rates), np.array(peaks)
    m, b = np.polyfit(1 / peaks, np.log(peaks ** 2 / rates), 1)
    return kB * m, m / math.exp(b)


# ---------- worked case: rough parameters of monohydride Si(100) ----------
E, nu, beta = 2.5, 1e15, 2.0
temps, signal, covs = desorb(E, nu, beta)
Tp = find_peak(temps, signal)
x = E / (kB * Tp)
left_side = E / (kB * Tp ** 2)
right_side = nu / beta * math.exp(-x)
assert abs(left_side / right_side - 1) < 1e-4
assert abs(Tp - peak_from_energy(E, nu, beta)) < 1e-3
E_back = energy_from_peak(Tp, nu, beta)
assert abs(E_back - E) < 1e-5

# other energies, prefactors and heating rates
for e, v, b in [(1.0, 1e13, 1.0), (1.5, 1e11, 5.0), (3.0, 1e13, 0.1)]:
    t, s, _ = desorb(e, v, b)
    found = find_peak(t, s)
    assert abs(found - peak_from_energy(e, v, b)) < 2e-3
    assert abs(energy_from_peak(found, v, b) - e) < 2e-5

# one maximum only; none inside the ramp if it starts above Tp
assert np.count_nonzero(np.diff(np.sign(np.diff(signal)))) == 1
_, hot_signal, _ = desorb(E, nu, beta, T_start=Tp + 20)
assert np.all(np.diff(hot_signal) < 0)

# first-order peak does not depend on initial coverage
t, s, _ = desorb(E, nu, beta, cov0=0.1)
first_order_shift = find_peak(t, s) - Tp
assert abs(first_order_shift) < 1e-4

# curvature of ln(rate); the grid maximum is up to 0.05 K off the peak (about 0.2 %)
i = int(np.argmax(signal))
L = np.log(signal)
curvature = (L[i + 5] - 2 * L[i] + L[i - 5]) / (5 * STEP) ** 2
assert abs(curvature / (-x * (x + 2) / Tp ** 2) - 1) < 5e-3

# coverage left at the peak
left_sim = float(np.exp(np.interp(Tp, temps, np.log(covs))))
left_formula = math.exp(-x * math.exp(x) * expn(2, x))
assert abs(left_sim - left_formula) < 1e-4

half = signal.max() / 2
T_low = np.interp(half, signal[:i + 1], temps[:i + 1])
T_high = np.interp(half, signal[i:][::-1], temps[i:][::-1])

# sensitivities, checked by changing E and nu in the simulation
dE_dT = kB * x * (x + 2) / (x + 1)
near = [find_peak(*desorb(e, nu, beta)[:2]) for e in (E - 0.01, E + 0.01)]
assert abs(0.02 / (near[1] - near[0]) / dE_dT - 1) < 1e-3
dE_dlnnu = kB * Tp * x / (x + 1)
t, s, _ = desorb(E + 0.1 * dE_dlnnu, nu * math.exp(0.1), beta)
assert abs(find_peak(t, s) - Tp) < 3e-3
nu_guess = 1e13
E_guess = energy_from_peak(Tp, nu_guess, beta)

# Redhead estimate, error over a stated range of nu/beta and Tp
E_redhead = kB * Tp * (math.log(nu * Tp / beta) - 3.64)
redhead_error = 0.0
for ratio in np.logspace(8, 15, 29):
    for temp in np.linspace(200, 1200, 21):
        exact = energy_from_peak(temp, ratio, 1.0)
        estimate = kB * temp * (math.log(ratio * temp) - 3.64)
        redhead_error = max(redhead_error, abs(estimate / exact - 1))
assert redhead_error < 0.035

# ---------- unknown nu: several heating rates ----------
rates = [0.5, 1.0, 2.0, 5.0, 10.0]
runs = [desorb(E, nu, b) for b in rates]
peaks = [find_peak(r[0], r[1]) for r in runs]
E_ramp, nu_ramp = ramp_analysis(rates, peaks)
assert abs(E_ramp - E) < 1e-4 and abs(nu_ramp / nu - 1) < 5e-3
E_bad, nu_bad = ramp_analysis(rates, [peaks[0] + 1.0] + peaks[1:])

# ---------- neglected effect: pump lag ----------
volume, speed = 50.0, 200.0     # litre, litre/s
tau = volume / speed
lag_peaks = [find_peak(r[0], pumped(r[1], b, tau)) for r, b in zip(runs, rates)]
lag = lag_peaks[2] - peaks[2]
assert abs(lag / (beta * tau) - 1) < 0.05
E_lag = energy_from_peak(lag_peaks[2], nu, beta)
E_lag_ramp, _ = ramp_analysis(rates, lag_peaks)

# ---------- neglected effect: prefactor proportional to T ----------
lin_peaks = [find_peak(*desorb(E, nu, b, power=1, T_ref=Tp)[:2]) for b in rates]
E_lin = energy_from_peak(lin_peaks[2], nu, beta)
E_lin_ramp, _ = ramp_analysis(rates, lin_peaks)
assert abs((E_lin_ramp - E) / (kB * Tp) - 1) < 0.05

# ---------- neglected effect: pairing of H on dimers ----------
pair_energy = 0.25
# occupation formula against the explicit sum over empty, single, double dimers
for z in (0.003, 0.05, 0.7):
    for w in (0.0, pair_energy):
        double = z * z * math.exp(w / (kB * Tp))
        total = 1 + 2 * z + double
        assert abs(paired_coverage((z + double) / total, Tp, w)
                   - double / total) < 1e-12
pair_cov = [1.0, 0.5, 0.1, 0.05]
pair_peaks = [find_peak(*desorb(E, nu, beta, c, pair_energy)[:2]) for c in pair_cov]
pair_E = [energy_from_peak(p, nu, beta) for p in pair_peaks]
random_peaks = [find_peak(*desorb(E, nu, beta, c, 0.0)[:2]) for c in (1.0, 0.1)]
random_shift = random_peaks[1] - random_peaks[0]
pair_shift = pair_peaks[2] - pair_peaks[0]
assert 30 < random_shift < 70
assert 1 < pair_shift < random_shift
pair_ramp_peaks = [find_peak(*desorb(E, nu, b, 1.0, pair_energy)[:2]) for b in rates]
E_pair_ramp, _ = ramp_analysis(rates, pair_ramp_peaks)

# ---------- neglected effects: readsorption, tunnelling, thermometer ----------
sticking, area = 1e-4, 1.0      # assumed upper figure; cm^2
mass_H2 = 2 * (const.m_p + const.m_e)
gas_speed = math.sqrt(8 * const.k * 300 / (math.pi * mass_H2))     # m/s
surface_flow = gas_speed / 4 * area * 1e-4 * 1e3                   # litre/s
readsorbed = sticking * surface_flow / speed
E_readsorb = energy_from_peak(
    peak_from_energy(E, nu * (1 - readsorbed), beta), nu, beta)
barrier_wavenumber = 1000.0     # 1/cm, rough
quantum = const.h * const.c * barrier_wavenumber * 100 / (const.k * Tp)
wigner = 1 + quantum ** 2 / 24
E_tunnel = energy_from_peak(peak_from_energy(E, nu * wigner, beta), nu, beta)
E_thermo = energy_from_peak(Tp + 5, nu, beta)

# ---------- output ----------
to_kJ = const.e * const.N_A / 1000
print(f"Input: E = {E} eV, nu = {nu:.0e} 1/s, beta = {beta} K/s, start 300 K")
print(f"Peak temperature Tp = {Tp:.2f} K")
print(f"x = E/(kB Tp) = {x:.3f}; kB Tp = {kB*Tp:.5f} eV")
print(f"Peak condition: left {left_side:.6f} 1/K, right {right_side:.6f} 1/K")
print(f"nu Tp/beta = {nu*Tp/beta:.4e}; its logarithm = {math.log(nu*Tp/beta):.3f}")
print(f"E recovered from Tp = {E_back:.5f} eV = {E_back*to_kJ:.1f} kJ/mol")
print(f"Redhead estimate of E = {E_redhead:.4f} eV")
print("Redhead range: nu/beta 1e8 to 1e15 1/K, Tp 200 to 1200 K")
print(f"Largest Redhead error in that range = {100*redhead_error:.2f} %")
print(f"Full width at half maximum = {T_high-T_low:.1f} K")
print(f"Fraction left at peak: simulated {left_sim:.4f}, formula {left_formula:.4f}")
print(f"1/e for comparison = {math.exp(-1):.4f}")
print(f"First-order peak shift, coverage 1 to 0.1 = {abs(first_order_shift):.4f} K")
print(f"dE/dTp at fixed nu = {1000*dE_dT:.3f} meV/K")
print(f"dE/dln(nu) at fixed Tp = {dE_dlnnu:.5f} eV")
print(f"E if nu = {nu_guess:.0e} 1/s is assumed = {E_guess:.4f} eV")
print("Several heating rates:")
for b, p in zip(rates, peaks):
    print(f"  beta = {b:4.1f} K/s: Tp = {p:.2f} K")
print(f"  from line: E = {E_ramp:.4f} eV, nu = {nu_ramp:.3e} 1/s")
print(f"  slowest peak read 1 K high: E = {E_bad:.4f} eV, nu = {nu_bad:.2e} 1/s")
print("Neglected effects (E inferred; true E as in the input):")
print(f"Pump: {volume:.0f} litre, {speed:.0f} litre/s, tau = {tau:.2f} s")
print(f"  peak late by {lag:.3f} K (beta*tau = {beta*tau:.3f} K)")
print(f"  E from one peak {E_lag:.4f} eV, from line {E_lag_ramp:.4f} eV")
print("Prefactor proportional to T, equal to nu at Tp:")
print(f"  E from one peak {E_lin:.4f} eV, from line {E_lin_ramp:.4f} eV")
print(f"Dimer pairing, pairing energy {pair_energy} eV, beta = {beta} K/s:")
for c, p, e in zip(pair_cov, pair_peaks, pair_E):
    print(f"  initial coverage {c:4.2f}: Tp = {p:.2f} K, E = {e:.4f} eV")
print(f"  peak shift, coverage 1 to 0.1 = {pair_shift:.2f} K")
print(f"  same with random occupation (second order) = {random_shift:.2f} K")
print(f"  E from line at initial coverage 1 = {E_pair_ramp:.4f} eV")
print(f"Thermometer 5 K high: E = {E_thermo:.4f} eV")
print(f"Readsorption: sticking {sticking:.0e}, area {area:.0f} cm2, gas at 300 K")
print(f"  readsorbed fraction {readsorbed:.2e}, E error {E_readsorb-E:.1e} eV")
print(f"Tunnelling (Wigner), barrier {barrier_wavenumber:.0f} 1/cm:")
print(f"  rate factor {wigner:.3f}, E = {E_tunnel:.4f} eV")
print("success")
```

It prints:

```
Input: E = 2.5 eV, nu = 1e+15 1/s, beta = 2.0 K/s, start 300 K
Peak temperature Tp = 786.12 K
x = E/(kB Tp) = 36.904; kB Tp = 0.06774 eV
Peak condition: left 0.046945 1/K, right 0.046945 1/K
nu Tp/beta = 3.9306e+17; its logarithm = 40.513
E recovered from Tp = 2.50000 eV = 241.2 kJ/mol
Redhead estimate of E = 2.4979 eV
Redhead range: nu/beta 1e8 to 1e15 1/K, Tp 200 to 1200 K
Largest Redhead error in that range = 2.95 %
Full width at half maximum = 50.3 K
Fraction left at peak: simulated 0.3868, formula 0.3868
1/e for comparison = 0.3679
First-order peak shift, coverage 1 to 0.1 = 0.0000 K
dE/dTp at fixed nu = 3.264 meV/K
dE/dln(nu) at fixed Tp = 0.06596 eV
E if nu = 1e+13 1/s is assumed = 2.1968 eV
Several heating rates:
  beta =  0.5 K/s: Tp = 759.05 K
  beta =  1.0 K/s: Tp = 772.35 K
  beta =  2.0 K/s: Tp = 786.12 K
  beta =  5.0 K/s: Tp = 805.07 K
  beta = 10.0 K/s: Tp = 820.01 K
  from line: E = 2.5000 eV, nu = 1.000e+15 1/s
  slowest peak read 1 K high: E = 2.5355 eV, nu = 1.69e+15 1/s
Neglected effects (E inferred; true E as in the input):
Pump: 50 litre, 200 litre/s, tau = 0.25 s
  peak late by 0.495 K (beta*tau = 0.500 K)
  E from one peak 2.5016 eV, from line 2.4164 eV
Prefactor proportional to T, equal to nu at Tp:
  E from one peak 2.5017 eV, from line 2.5662 eV
Dimer pairing, pairing energy 0.25 eV, beta = 2.0 K/s:
  initial coverage 1.00: Tp = 786.50 K, E = 2.5012 eV
  initial coverage 0.50: Tp = 788.20 K, E = 2.5068 eV
  initial coverage 0.10: Tp = 793.58 K, E = 2.5243 eV
  initial coverage 0.05: Tp = 797.49 K, E = 2.5371 eV
  peak shift, coverage 1 to 0.1 = 7.08 K
  same with random occupation (second order) = 49.18 K
  E from line at initial coverage 1 = 2.4990 eV
Thermometer 5 K high: E = 2.5163 eV
Readsorption: sticking 1e-04, area 1 cm2, gas at 300 K
  readsorbed fraction 2.22e-05, E error 1.5e-06 eV
Tunnelling (Wigner), barrier 1000 1/cm:
  rate factor 1.140, E = 2.4914 eV
success
```
